# The Fröhlich polaron shift with a Debye cutoff: LiF and GaAs

## Problem

An electron at the bottom of the conduction band of a polar crystal polarizes the lattice, and its energy drops. In the Fröhlich model the crystal is a continuum, so the phonon wavevector $q$ runs to infinity. A real lattice has only as many wavevectors per phonon branch as it has primitive cells. How much of the energy drop comes from wavevectors that the lattice does not possess?

Take one electron in an isotropic parabolic band of mass $m$, coupled to one longitudinal optical (LO) branch of constant energy $\hbar\omega$, at zero temperature. Keep only phonons with $|\mathbf q|<q_D$, where the sphere of radius $q_D$ contains one wavevector per primitive cell.

1. Find the second-order shift $\Delta E$ of the band bottom in closed form.
2. Find the fraction $R$ by which the cut reduces its magnitude, for LiF and for GaAs.
3. Decide what the result is worth in each material.

Use these inputs, which are rough values of one or two figures. Here $a$ is the cubic lattice constant, $\varepsilon_\infty$ the dielectric constant with the ions held fixed, and $\varepsilon_0$ the static one.

| | $a$ (Å) | $\varepsilon_\infty$ | $\varepsilon_0$ | $\hbar\omega$ (meV) | $m/m_e$ |
|---|---|---|---|---|---|
| LiF | 4.0 | 1.9 | 9.0 | 80 | 0.9 |
| GaAs | 5.7 | 11 | 13 | 36 | 0.07 |

## First estimate by scaling

Two lengths matter. The first belongs to the electron. When it emits a phonon of wavevector $q$ from rest, it recoils with kinetic energy $\hbar^2q^2/2m$. This equals the phonon energy at $q=1/r_p$, with

$$r_p=\sqrt{\frac{\hbar}{2m\omega}} .$$

The second length is $1/q_D$. A crystal of volume $V$ has $V/(2\pi)^3$ wavevectors per unit volume of $q$-space. With $n$ primitive cells per unit volume,

$$\frac{V}{(2\pi)^3}\,\frac{4\pi q_D^3}{3}=nV\quad\Rightarrow\quad q_D=(6\pi^2n)^{1/3}.$$

Rocksalt and zincblende both have four primitive cells in the cube $a^3$, so $q_D=(24\pi^2)^{1/3}/a$.

Now weigh the phonons. The squared coupling of a charge to a long-range polarization wave goes as $1/q^2$, while the number of wavevectors in a shell goes as $q^2\,dq$. The two factors cancel, so every interval $dq$ has the same weight before the energy denominator is counted. That denominator is about $\hbar\omega$ for $q<1/r_p$, and it grows as $\hbar\omega\,(qr_p)^2$ beyond. The bulk of the shift is therefore of order $1/r_p$ in these units, and the part above $q_D$ is

$$\int_{q_D}^{\infty}\frac{dq}{(qr_p)^2}=\frac{1}{q_Dr_p^2}.$$

The ratio gives the estimate

$$R\sim\frac{1}{q_Dr_p}.$$

For LiF, $r_p=7.27$ Å and $q_D=1.547$ Å$^{-1}$, so $q_Dr_p=11.25$ and $R\sim9\%$. For GaAs, $r_p=38.9$ Å and $q_D=1.085$ Å$^{-1}$, so $q_Dr_p=42.2$ and $R\sim2.4\%$. Scaling cannot supply the numerical prefactor.

## Exact solution

### The coupling

The Hamiltonian is

$$H=\frac{p^2}{2m}+\sum_{\mathbf q}\hbar\omega\,b_{\mathbf q}^\dagger b_{\mathbf q}+\sum_{\mathbf q}M_q\left(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+b_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right),$$

with $M_q$ real and dependent on $|\mathbf q|$ alone. The constant zero-point energy is dropped. Electrostatics fixes $M_q$ if we hold the electron at a point $\mathbf r_0$. Each mode is then a displaced oscillator, and completing the square gives

$$\hbar\omega\left(b_{\mathbf q}^\dagger+\frac{M_q}{\hbar\omega}e^{i\mathbf q\cdot\mathbf r_0}\right)\left(b_{\mathbf q}+\frac{M_q}{\hbar\omega}e^{-i\mathbf q\cdot\mathbf r_0}\right)-\frac{M_q^2}{\hbar\omega}.$$

The lattice relaxation thus lowers the energy by $M_q^2/\hbar\omega$ per mode.

The same energy follows from macroscopic electrostatics. In a medium of dielectric constant $\varepsilon$, write the potential of the charge $-e$ as $\phi(\mathbf r)=V^{-1}\sum_{\mathbf q}\phi_q e^{i\mathbf q\cdot(\mathbf r-\mathbf r_0)}$. Poisson's equation gives $\varepsilon_{\rm vac}\varepsilon q^2\phi_q=-e$, and the field energy is

$$\tfrac12(-e)\phi(\mathbf r_0)=\sum_{\mathbf q}\frac{e^2}{2\varepsilon_{\rm vac}\varepsilon Vq^2}.$$

With the ions fixed, $\varepsilon=\varepsilon_\infty$. After they relax, $\varepsilon=\varepsilon_0$. Define $\kappa=1/\varepsilon_\infty-1/\varepsilon_0$. The energy change per mode is $-e^2\kappa/(2\varepsilon_{\rm vac}Vq^2)$, and equating it to $-M_q^2/\hbar\omega$ gives

$$M_q^2=\frac{e^2\kappa\,\hbar\omega}{2\varepsilon_{\rm vac}Vq^2}.$$

This assigns the whole ionic response to the one LO branch.

The dimensionless coupling constant is defined by

$$\alpha=\frac{e^2\kappa}{4\pi\varepsilon_{\rm vac}\hbar}\sqrt{\frac{m}{2\hbar\omega}} .$$

Since $\sqrt{m/2\hbar\omega}\,\sqrt{\hbar/2m\omega}=1/(2\omega)$, we have

$$\alpha r_p\,\hbar\omega=\frac{e^2\kappa}{8\pi\varepsilon_{\rm vac}},\qquad M_q^2=\frac{4\pi\alpha r_p(\hbar\omega)^2}{Vq^2}.$$

A second charge provides a check. For two fixed electrons a distance $d$ apart, $M_q^2$ is multiplied by $|e^{-i\mathbf q\cdot\mathbf r_1}+e^{-i\mathbf q\cdot\mathbf r_2}|^2=2+2\cos(\mathbf q\cdot\mathbf d)$. Without a cutoff, the cosine term is

$$-\frac{e^2\kappa}{\varepsilon_{\rm vac}}\int\frac{d^3q}{(2\pi)^3}\frac{\cos(\mathbf q\cdot\mathbf d)}{q^2}=-\frac{e^2\kappa}{4\pi\varepsilon_{\rm vac}d}.$$

Added to the repulsion $e^2/(4\pi\varepsilon_{\rm vac}\varepsilon_\infty d)$, it leaves $e^2/(4\pi\varepsilon_{\rm vac}\varepsilon_0d)$, the statically screened repulsion. A numerical integration confirms this for both sets of inputs.

### The second-order shift

Now let the electron move. The unperturbed state has electron momentum zero and no phonons. The coupling changes the phonon number by one, so its expectation value vanishes and there is no first-order shift. In second order, the term $b_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}$ leads to a state with one phonon and electron momentum $-\hbar\mathbf q$. That state lies higher by

$$D_q=\hbar\omega+\frac{\hbar^2q^2}{2m}=\hbar\omega\,(1+q^2r_p^2),$$

where $\hbar^2/2m=\hbar\omega\,r_p^2$ was used. Hence

$$\Delta E=-\sum_{|\mathbf q|<q_D}\frac{M_q^2}{D_q}.$$

For a large crystal the sum becomes an integral, $\sum_{\mathbf q}\to\frac{V}{(2\pi)^3}\int4\pi q^2dq=\frac{V}{2\pi^2}\int q^2dq$. Then

$$\Delta E=-\frac{V}{2\pi^2}\int_0^{q_D}q^2\,\frac{4\pi\alpha r_p(\hbar\omega)^2}{Vq^2}\,\frac{dq}{\hbar\omega(1+q^2r_p^2)}
=-\frac{2\alpha\hbar\omega}{\pi}\int_0^{q_D}\frac{r_p\,dq}{1+q^2r_p^2}.$$

With $x=qr_p$ the integrand is $dx/(1+x^2)$, the differential of $\arctan x$. Therefore

$$\boxed{\Delta E=-\alpha\hbar\omega\,\frac{2}{\pi}\arctan(q_Dr_p)}$$

For $q_D\to\infty$ the arctangent tends to $\pi/2$ and the continuum value $-\alpha\hbar\omega$ appears. The reduction relative to it is

$$R=1-\frac2\pi\arctan(q_Dr_p).$$

It contains neither $\alpha$ nor $\kappa$: in second order, the strength of the coupling sets the size of the shift, not the fraction lost. Higher orders can make the fraction depend on $\alpha$.

### Limits

**Large polaron, $q_Dr_p\gg1$.** Since $\arctan x=\pi/2-\arctan(1/x)$ for $x>0$, and $\arctan y=y-y^3/3+\dots$,

$$R=\frac{2}{\pi}\left[\frac{1}{q_Dr_p}-\frac{1}{3(q_Dr_p)^3}+\dots\right].$$

**Equal lengths, $q_Dr_p=1$.** Here $\arctan1=\pi/4$, and half of the continuum shift remains. Read differently, half of the continuum shift comes from phonons with $q<1/r_p$.

**Heavy electron, $q_Dr_p\ll1$.** Now $\arctan x\approx x$, and

$$\Delta E\to-\frac2\pi\,\alpha\hbar\omega\,q_Dr_p=-\frac{e^2\kappa\,q_D}{4\pi^2\varepsilon_{\rm vac}}.$$

The mass and the phonon energy have dropped out. This is the relaxation energy of a fixed charge, as summing $-M_q^2/\hbar\omega$ over the sphere shows directly:

$$-\frac{V}{2\pi^2}\int_0^{q_D}q^2\,\frac{e^2\kappa}{2\varepsilon_{\rm vac}Vq^2}\,dq=-\frac{e^2\kappa\,q_D}{4\pi^2\varepsilon_{\rm vac}}.$$

It grows without limit as $q_D$ grows. Recoil is what makes the continuum shift of a mobile electron finite. With the present inputs the fixed-charge energy is about $-2.9$ eV for LiF and $-70$ meV for GaAs, far larger in magnitude than the mobile-electron shifts found below.

### When is second order enough?

To first order in the coupling, the one-phonon amplitudes are $-M_q/D_q$. The sum of their squares estimates the number of phonons around the electron. Without a cutoff,

$$\sum_{\mathbf q}\frac{M_q^2}{D_q^2}=\frac{2\alpha}{\pi}\int_0^\infty\frac{dx}{(1+x^2)^2}=\frac{2\alpha}{\pi}\int_0^{\pi/2}\cos^2\theta\,d\theta=\frac{\alpha}{2},$$

where $x=\tan\theta$. The cut can only lower this number. A small value justifies keeping only one-phonon states. In GaAs $\alpha=0.072$, and the number is about 0.04. In LiF $\alpha\approx5.1$, and it is about 2.6, so a one-phonon perturbation expansion is not justified there.

The formula still has a meaning for LiF, because it is a variational upper bound at any $\alpha$. Apply the unitary transformation $S=\exp(-i\sum_{\mathbf q}\mathbf q\cdot\mathbf r\,b_{\mathbf q}^\dagger b_{\mathbf q})$. It gives

$$S^\dagger b_{\mathbf q}S=b_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r},\qquad S^\dagger\mathbf pS=\mathbf p-\sum_{\mathbf q}\hbar\mathbf q\,b_{\mathbf q}^\dagger b_{\mathbf q}.$$

The electron position disappears from the coupling, so the transformed $\mathbf p$ is conserved. It represents the total momentum. Setting it to zero leaves

$$H_0=\frac{1}{2m}\Big(\sum_{\mathbf q}\hbar\mathbf q\,b_{\mathbf q}^\dagger b_{\mathbf q}\Big)^2+\sum_{\mathbf q}\hbar\omega\,b_{\mathbf q}^\dagger b_{\mathbf q}+\sum_{\mathbf q}M_q(b_{\mathbf q}+b_{\mathbf q}^\dagger).$$

As a trial state take a coherent state, $b_{\mathbf q}|f\rangle=f_q|f\rangle$, with real $f_q$ dependent on $|\mathbf q|$ alone. Normal ordering the squared momentum, by means of $b_{\mathbf q}b_{\mathbf q}^\dagger=b_{\mathbf q}^\dagger b_{\mathbf q}+1$, gives the expectation value

$$\Big\langle\Big(\sum_{\mathbf q}\hbar\mathbf q\,b_{\mathbf q}^\dagger b_{\mathbf q}\Big)^2\Big\rangle=\sum_{\mathbf q}\hbar^2q^2f_q^2+\Big(\sum_{\mathbf q}\hbar\mathbf q f_q^2\Big)^2 .$$

The last term vanishes because $\mathbf q$ and $-\mathbf q$ cancel. The trial energy is $\sum_{\mathbf q}(D_qf_q^2+2M_qf_q)$. It is smallest at $f_q=-M_q/D_q$, where it equals $-\sum_{\mathbf q}M_q^2/D_q$. This is the second-order sum, with or without the cut. The ground-state energy of the model cannot lie above it.

A model with just two modes, $\mathbf q$ and $-\mathbf q$ with $qr_p=1$, shows how close the bound can be. Let $M_q=g\hbar\omega$ for each mode. Then $D_q=2\hbar\omega$, and the bound is $-2g^2\hbar\omega/2=-g^2\hbar\omega$. At $g=0.05$, diagonalization gives $-0.002501\,\hbar\omega$ against the bound $-0.002500\,\hbar\omega$. At $g=2$ it gives $-5.77\,\hbar\omega$ against $-4\,\hbar\omega$. At strong coupling the bound holds but may be far from the energy. The two-mode figures say nothing quantitative about LiF.

### The numbers

For LiF, $\kappa=1/1.9-1/9.0=0.415$ and $\alpha=5.137$. The continuum expression gives $-5.137\times80\ \text{meV}=-411$ meV. With $q_Dr_p=11.25$, the factor $(2/\pi)\arctan(q_Dr_p)$ is 0.9436, and

$$\Delta E=-0.9436\times411\ \text{meV}=-388\ \text{meV},\qquad R=5.6\%.$$

For GaAs, $\kappa=1/11-1/13=0.0140$ and $\alpha=0.072$. The continuum shift is $-2.59$ meV. With $q_Dr_p=42.2$ the factor is 0.9849, and

$$\Delta E=-0.9849\times2.59\ \text{meV}=-2.55\ \text{meV},\qquad R=1.5\%.$$

A three-dimensional sum over a cubic grid of wavevectors, with the coupling in SI units, converges slowly, because the $1/q^2$ singularity leaves an error linear in the grid step. With 150 steps along $q_D$ it still gives $-379$ meV for LiF and $-2.35$ meV for GaAs. Extrapolating linearly to zero step from 75 and 150 steps reproduces both cut values to within 0.01 meV. That agreement checks the integration, not the inputs. Since $R$ is nearly proportional to $a\sqrt{m\omega}$, a 10% error in the mass changes $R$ by about 5% of itself.

For GaAs, $-2.55$ meV is a weak-coupling estimate of the shift, with digits kept only to show the effect of the cut. The inputs fix its size only roughly: $\kappa$ is a small difference of two nearly equal numbers, and an error of half a unit in each dielectric constant can change it, and the shift with it, by about half. For LiF, $-388$ meV is an upper bound on the ground-state energy of the cut model, and $-411$ meV is one for the continuum model. Their difference of 23 meV is a difference of two bounds, and does not itself bound the true effect of the cut.

## Comparison of the two

| | Scaling, $1/(q_Dr_p)$ | Exact integral |
|---|---|---|
| LiF | 9% | 5.6% |
| GaAs | 2.4% | 1.5% |

Scaling finds the right dependence and overestimates $R$ by a factor close to $\pi/2$. The origin of the factor is the total weight. The estimate took the full integral to be $1/r_p$, whereas

$$\int_0^\infty\frac{dq}{1+q^2r_p^2}=\frac{\pi}{2r_p}.$$

The tail above $q_D$ was estimated well, because there $q^2r_p^2\gg1$. Correcting the total gives $R\approx2/(\pi q_Dr_p)$, or 5.66% for LiF against 5.64% from the full arctangent. The next term of the expansion accounts for the difference: its relative size is $1/[3(11.25)^2]\approx0.3\%$.

The two materials differ because of $r_p$. The lighter mass in GaAs lengthens it by $\sqrt{0.9/0.07}\approx3.6$, and the softer phonon by $\sqrt{80/36}\approx1.5$. Together they give the ratio $38.9/7.27\approx5.3$. The larger lattice constant takes part of this back by lowering $q_D$. The weak coupling of GaAs plays no role in its small $R$.

### Does the sphere matter?

The wavevectors of an fcc lattice fill a polyhedral Brillouin zone, not a sphere. Let $Q(\hat{\mathbf n})$ be the distance to the zone boundary in direction $\hat{\mathbf n}$. The radial integral is unchanged except for its upper limit, so the arctangent is averaged over directions:

$$\Delta E_{\rm zone}=-\alpha\hbar\omega\,\frac2\pi\big\langle\arctan[Q(\hat{\mathbf n})r_p]\big\rangle .$$

Zone and sphere have equal volumes. The summand $M_q^2/D_q$ falls with $q$, so replacing the parts of the sphere outside the zone by the zone corners, which lie farther out, lowers the magnitude of the shift. The reduction must therefore be slightly larger in the true zone. The average gives 5.69% instead of 5.64% for LiF, and 1.52% instead of 1.51% for GaAs. The shape of the zone is unimportant here.

### Does the parabolic band matter?

It matters more. At the cutoff, the recoil energy is $\hbar^2q_D^2/2m=\hbar\omega(q_Dr_p)^2$, which is 10 eV for LiF and 64 eV for GaAs. A parabolic band cannot be trusted at such energies.

The formula itself shows what this does to the answer. For $q_Dr_p\gg1$, the phonons between $q_D/2$ and $q_D$ contribute the fraction

$$\frac2\pi\left(\frac{2}{q_Dr_p}-\frac1{q_Dr_p}\right)=\frac{2}{\pi q_Dr_p}\approx R$$

of the continuum shift. This is as much as the cut removes. If the real band were flatter, so that the energy denominators in this outer region were half as large, the contribution would double and cancel the reduction almost entirely. The true coupling at short wavelengths also departs from the $1/q$ form of $M_q$, and the LO energy varies with $q$. The model contains neither effect.

The values 5.6% and 1.5% are thus exact properties of the second-order expression with the given inputs, but not corrections to be applied to the real crystals. They measure how much of the second-order continuum shift comes from momentum transfers larger than $q_D$. That share is small in both materials, and it is set by the ratio of the polaron length to the lattice spacing. It is not simply lost in a crystal: a phonon of wavevector $\mathbf q$ also produces potential components at $\mathbf q+\mathbf G$, with $\mathbf G$ a reciprocal lattice vector, and the cut model drops these umklapp terms. For one point dipole per cell and the same parabolic band, the umklapp terms of the LO branch restore about a third of the share removed. The parabolic band puts a further share in doubt, inside the sphere. The phonons between $q_D/2$ and $q_D$ alone contribute about as much as the cut removes, and their recoil energies run from 2.5 to 10 eV in LiF and from 16 to 64 eV in GaAs. In GaAs the parabolic band fails far below $q_D/2$. The recoil energy reaches 0.3 eV, roughly the height of the L valleys above the band bottom, at $q\approx0.07\,q_D$. The phonons above this wavevector carry the fraction $1-(2/\pi)\arctan\sqrt{300/36}\approx21\%$ of the continuum shift, so there the doubtful share is more than ten times the share removed.

## Computed values

```
LiF: rough inputs a = 4.0 angstrom, mass = 0.9 m_e
  rough eps_inf = 1.9, eps_static = 9.0
  rough phonon energy = 80 meV
  kappa = 0.4152
  alpha = 5.137
  r_p = 7.27 angstrom
  q_D = 1.547 1/angstrom
  q_D r_p = 11.25
  factor (2/pi) arctan(q_D r_p) = 0.9436
  uncut shift = -410.950 meV
  cut shift, formula = -387.760 meV
  cut shift, explicit sum = -387.754 meV
  energy removed by the cut = 23.189 meV
  reduction = 5.64 percent
  estimate 2/(pi q_D r_p) = 5.66 percent
  reduction, true fcc zone = 5.69 percent
  static-charge limit of shift = -2943.8 meV
  parabolic energy at q_D = 10.1 eV
GaAs: rough inputs a = 5.7 angstrom, mass = 0.07 m_e
  rough eps_inf = 11.0, eps_static = 13.0
  rough phonon energy = 36 meV
  kappa = 0.0140
  alpha = 0.072
  r_p = 38.88 angstrom
  q_D = 1.085 1/angstrom
  q_D r_p = 42.21
  factor (2/pi) arctan(q_D r_p) = 0.9849
  uncut shift = -2.590 meV
  cut shift, formula = -2.551 meV
  cut shift, explicit sum = -2.551 meV
  energy removed by the cut = 0.039 meV
  reduction = 1.51 percent
  estimate 2/(pi q_D r_p) = 1.51 percent
  reduction, true fcc zone = 1.52 percent
  static-charge limit of shift = -69.6 meV
  parabolic energy at q_D = 64.1 eV
Two-mode model, coupling g = 0.05 hbar*omega:
  second-order energy = -0.002500 hbar*omega
  diagonalized ground energy = -0.002501 hbar*omega
Two-mode model, coupling g = 2.0 hbar*omega:
  second-order energy = -4.000000 hbar*omega
  diagonalized ground energy = -5.771951 hbar*omega
```
